# Why a Kelvin resistor with a wide tap overestimates contact resistivity: a program that tests the result

```python
"""
Result under test: a cross-bridge Kelvin resistor whose contact window is centred
in a wider diffused sheet reads too high at low contact resistivity. For a perfect
contact the reading tends to
    R_floor = c * Rs * (delta/W)**2,   c = 2*(Gamma(5/4)/Gamma(3/4))**2,
for a narrow gap delta between the window and the two arms.
Symbols: Rs sheet resistance, W width of both arms, L side of the square window,
delta gap on the current-arm side and on the tap side, rho contact resistivity,
LT = sqrt(rho/Rs) transfer length, Rk = tap voltage / current.
The sheet equation is solved by finite volumes on the L-shaped sheet; the solver
uses Rs = 1 and current = 1, so its voltages are in units of Rs * current.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.integrate import quad
from scipy.special import gamma
from scipy import constants as const


def solve_sheet(n, gap, win, leak=None, arm=None):
    """n cells across W; gap and win in cells; leak = (cell/LT)**2.
    leak None means a perfect contact. Returns tap voltage, V[y, x], arm."""
    arm = n if arm is None else arm
    sheet = np.zeros((n + arm, n + arm), bool)
    sheet[:n, :] = True
    sheet[n:, arm:] = True
    window = np.zeros_like(sheet)
    window[n - gap - win:n - gap, arm + gap:arm + gap + win] = True
    active = sheet & ~window if leak is None else sheet
    number = -np.ones(sheet.shape, int)
    count = int(active.sum())
    number[active] = np.arange(count)
    diagonal = np.zeros(count)
    rows, cols = [], []
    pairs = [(np.s_[:, :-1], np.s_[:, 1:]), (np.s_[:-1, :], np.s_[1:, :])]
    for first, second in pairs:
        p, q = number[first], number[second]
        both = (p >= 0) & (q >= 0)
        rows += [p[both], q[both]]
        cols += [q[both], p[both]]
        np.add.at(diagonal, p[both], 1.0)
        np.add.at(diagonal, q[both], 1.0)
        if leak is None:
            # a grounded window edge is half a cell from the cell centre
            np.add.at(diagonal, p[(p >= 0) & window[second]], 2.0)
            np.add.at(diagonal, q[(q >= 0) & window[first]], 2.0)
    if leak is not None:
        diagonal[number[window]] += leak
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    matrix = sp.coo_matrix((-np.ones(len(rows)), (rows, cols)),
                           shape=(count, count)).tocsc()
    matrix = (matrix + sp.diags(diagonal)).tocsc()
    source = np.zeros(count)
    source[number[:n, 0]] = 1.0 / n
    factor = splu(matrix, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                  options=dict(SymmetricMode=True))
    voltage = np.zeros(sheet.shape)
    voltage[active] = factor.solve(source)
    return voltage[-1, arm:].mean(), voltage, arm


def extrapolate(coarse, fine):
    """Mesh halved; 270-degree corners give an error of order h**(4/3)."""
    return fine + (fine - coarse) / (2 ** (4 / 3) - 1)


# Corner constant: conformal-map integral against Gamma functions
arc = quad(lambda t: np.sqrt(np.sin(t)), 0, np.pi)[0]
c_corner = 2 * (gamma(1.25) / gamma(0.75)) ** 2
assert abs(2 * np.pi / arc ** 2 - c_corner) < 1e-7
print(f"corner constant c = {c_corner:.5f} (dimensionless)")

# Gap only on the near sides: the sheet solution must give c*(delta/W)**2
for parts in (4, 8):
    found = extrapolate(*[solve_sheet(n, n // parts, n - n // parts)[0]
                          for n in (64, 128)])
    c_found = found * parts ** 2
    print(f"c from sheet solution, delta/W = 1/{parts}: {c_found:.4f}")
    assert abs(c_found / c_corner - 1) < 0.02

# Worked example: rough typical values for a source/drain diffusion
Rs, rho = 100.0, 1e-8            # ohm/square, ohm cm2
L, delta = 1000.0, 250.0         # nm
W = L + 2 * delta
area = L ** 2 * 1e-14            # cm2
current, temperature = 1e-4, 300.0   # A, K


def transfer_length(resistivity):
    return np.sqrt(resistivity / Rs) * 1e7   # nm


def reading(resistivity, n):
    """Kelvin reading in ohm and the sheet solution for the centred window."""
    leak = (W / n / transfer_length(resistivity)) ** 2
    result = solve_sheet(n, n // 6, 2 * n // 3, leak)
    return Rs * result[0], result


LT = transfer_length(rho)
ideal = rho / area
print(f"sheet resistance Rs = {Rs:.0f} ohm/square")
print(f"true contact resistivity = {rho:.1e} ohm cm2")
print(f"window side L = {L:.0f} nm, gap delta = {delta:.0f} nm")
print(f"arm width W = {W:.0f} nm, transfer length LT = {LT:.1f} nm")
print(f"ideal reading rho/A = {ideal:.3f} ohm")

# Perfect-contact floor, and which part of the extra width causes it
floor_fine = solve_sheet(120, 20, 80)[0]
floor = Rs * extrapolate(solve_sheet(60, 10, 40)[0], floor_fine)
floor_formula = Rs * c_corner * (delta / W) ** 2
far_only = Rs * solve_sheet(120, 0, 80)[0]
print(f"floor from sheet solution = {floor:.3f} ohm")
print(f"floor from corner formula = {floor_formula:.3f} ohm")
print(f"apparent resistivity at floor = {floor * area:.3e} ohm cm2")
print(f"floor, extra width on far sides only = {far_only:.5f} ohm")
assert floor > 0 and abs(floor_formula / floor - 1) < 0.08
assert far_only < 0.03 * floor

# Scan of contact resistivity
print("rho (ohm cm2) | ideal (ohm) | Rk (ohm) | Rk/ideal | estimate (ohm)")
ratios = []
for value in (1e-9, 1e-8, 1e-7, 1e-6):
    Rk_value, solution = reading(value, 180)
    length = transfer_length(value)
    ratios.append(Rk_value * area / value)
    text = "not used"
    if length < 0.2 * L:
        estimate = Rs * c_corner * ((delta + length) / W) ** 2
        assert abs(estimate / Rk_value - 1) < 0.25
        text = f"{estimate:.3f}"
    print(f"{value:.0e} | {value / area:.3f} | {Rk_value:.3f} | "
          f"{ratios[-1]:.3f} | {text}")
    if value == rho:
        Rk, main_solution = Rk_value, solution
assert all(a > b > 1 for a, b in zip(ratios, ratios[1:]))
assert ratios[-1] < 1.25

Rk_coarse = reading(rho, 120)[0]
print(f"apparent resistivity Rk*A = {Rk * area:.3e} ohm cm2")
print(f"resistivity after subtracting floor = {(Rk - floor) * area:.3e} ohm cm2")
print(f"mesh shift of Rk, 120 to 180 cells = {100 * (Rk / Rk_coarse - 1):.3f} %")
assert abs(Rk / Rk_coarse - 1) < 0.015
assert Rk - floor > 1.5 * ideal

leak60 = (W / 60 / LT) ** 2
short = solve_sheet(60, 10, 40, leak60)[0]
long = solve_sheet(60, 10, 40, leak60, arm=90)[0]
print(f"shift of Rk for arms 1.5 times longer = {100 * (long / short - 1):.4f} %")
assert abs(long / short - 1) < 0.003

# Split of the tap voltage: sideways current beside the window, and the line
# through the window edge, the latter divided into front gap and remainder
tap, voltage, arm = main_solution
n, gap = 180, 30
entering = voltage[n - gap:n, arm - 1] - voltage[n - gap:n, arm]
lateral = np.sum(entering * (np.arange(gap) + 0.5)) / n
edge_line = 0.5 * (voltage[n - gap - 1, arm:] + voltage[n - gap, arm:]) / n
assert abs(lateral + edge_line.sum() - tap) < 1e-8
print(f"sideways-current part of Rk = {Rs * lateral:.3f} ohm")
print(f"front-gap part of Rk = {Rs * edge_line[:gap].sum():.3f} ohm")
print(f"window-edge and far-gap part = {Rs * edge_line[gap:].sum():.3f} ohm")
print(f"share of current entering beside window = {100 * entering.sum():.2f} %")

# Same contact with no extra width at all
flush = Rs * solve_sheet(120, 0, 120, (L / 120 / LT) ** 2)[0]
print(f"reading without any gap = {flush:.3f} ohm, ratio {flush / ideal:.3f}")
assert 1 < flush / ideal < 1.5

# Neglected effects, sized with rough typical parameters
depth, mobility, eps_r = 50.0, 80.0, 12.0    # nm, cm2/Vs, relative
barrier, tunnel_mass, dos_mass = 0.6, 0.3, 1.0   # eV, electron masses
metal_sheet, heat_conductivity = 0.1, 100.0  # ohm/square, W/(m K)
vertical = Rs * (depth * 1e-7) ** 2 / 3      # ohm cm2
Rk_vertical = reading(rho + vertical, 180)[0]
density = 1 / (const.e * mobility * Rs * depth * 1e-7)   # cm^-3
density_si = density * 1e6
permittivity = eps_r * const.epsilon_0
depletion = np.sqrt(2 * permittivity * barrier / (const.e * density_si)) * 1e9
E00 = const.hbar / 2 * np.sqrt(density_si / (tunnel_mass * const.m_e
                                            * permittivity))   # eV
fermi = (const.hbar ** 2 * (3 * np.pi ** 2 * density_si) ** (2 / 3)
         / (2 * dos_mass * const.m_e * const.e))               # eV
thermal = const.k * temperature / const.e                      # eV
in_window = voltage[n - gap - 120:n - gap, arm + gap:arm + gap + 120]
peak_contact = in_window.max() * Rs * current                  # V
field = Rs * current / (W * 1e-7) * 1e-6                       # MV/cm
heating = current ** 2 * Rs / (2 * heat_conductivity * W * 1e-9)
print(f"rough inputs: depth {depth:.0f} nm, mobility {mobility:.0f} cm2/Vs")
print(f"rough inputs: barrier {barrier:.1f} eV, permittivity {eps_r:.0f} (relative)")
print(f"rough inputs: tunnel mass {tunnel_mass:.1f}, DOS mass {dos_mass:.1f} m_e")
print(f"rough input: heat conductivity {heat_conductivity:.0f} W/(m K)")
print(f"current = {current * 1e3:.1f} mA, temperature = {temperature:.0f} K")
print(f"vertical spreading adds to rho = {vertical:.2e} ohm cm2")
print(f"vertical spreading changes Rk by {100 * (Rk_vertical / Rk - 1):.2f} %")
print(f"one square of metal = {metal_sheet:.1f} ohm, "
      f"{100 * metal_sheet / Rk:.2f} % of Rk")
print(f"carrier density = {density:.2e} cm^-3")
print(f"depletion width = {depletion:.2f} nm, {100 * depletion / depth:.1f} % of depth")
print(f"tunnelling energy E00 = {E00:.3f} eV, thermal energy = {thermal:.4f} eV")
print(f"Fermi energy above band edge = {fermi:.3f} eV (one isotropic band)")
print(f"largest contact voltage at a cell centre = {peak_contact * 1e3:.3f} mV")
print(f"field in current arm = {field:.2e} MV/cm")
print(f"temperature rise, order of magnitude = {heating:.1e} K")
assert peak_contact < 0.2 * thermal and E00 > thermal
print("success")
```

Running it gives:

```
corner constant c = 1.09422 (dimensionless)
c from sheet solution, delta/W = 1/4: 1.0959
c from sheet solution, delta/W = 1/8: 1.0944
sheet resistance Rs = 100 ohm/square
true contact resistivity = 1.0e-08 ohm cm2
window side L = 1000 nm, gap delta = 250 nm
arm width W = 1500 nm, transfer length LT = 100.0 nm
ideal reading rho/A = 1.000 ohm
floor from sheet solution = 3.127 ohm
floor from corner formula = 3.039 ohm
apparent resistivity at floor = 3.127e-08 ohm cm2
floor, extra width on far sides only = 0.00312 ohm
rho (ohm cm2) | ideal (ohm) | Rk (ohm) | Rk/ideal | estimate (ohm)
1e-09 | 0.100 | 3.961 | 39.607 | 3.857
1e-08 | 1.000 | 6.084 | 6.084 | 5.957
1e-07 | 10.000 | 16.800 | 1.680 | not used
1e-06 | 100.000 | 107.527 | 1.075 | not used
apparent resistivity Rk*A = 6.084e-08 ohm cm2
resistivity after subtracting floor = 2.957e-08 ohm cm2
mesh shift of Rk, 120 to 180 cells = 0.019 %
shift of Rk for arms 1.5 times longer = 0.0152 %
sideways-current part of Rk = 1.608 ohm
front-gap part of Rk = 2.775 ohm
window-edge and far-gap part = 1.701 ohm
share of current entering beside window = 17.75 %
reading without any gap = 1.059 ohm, ratio 1.059
rough inputs: depth 50 nm, mobility 80 cm2/Vs
rough inputs: barrier 0.6 eV, permittivity 12 (relative)
rough inputs: tunnel mass 0.3, DOS mass 1.0 m_e
rough input: heat conductivity 100 W/(m K)
current = 0.1 mA, temperature = 300 K
vertical spreading adds to rho = 8.33e-10 ohm cm2
vertical spreading changes Rk by 2.35 %
one square of metal = 0.1 ohm, 1.64 % of Rk
carrier density = 1.56e+20 cm^-3
depletion width = 2.26 nm, 4.5 % of depth
tunnelling energy E00 = 0.122 eV, thermal energy = 0.0259 eV
Fermi energy above band edge = 0.106 eV (one isotropic band)
largest contact voltage at a cell centre = 1.005 mV
field in current arm = 6.67e-05 MV/cm
temperature rise, order of magnitude = 3.3e-03 K
success
```
